\section*{How far must a p-type $\langle110\rangle$ channel stay from a copper via?}

\textbf{Question.} I am placing p-type silicon channels along $\langle110\rangle$ on a (001) wafer, near a round copper via of radius $a$. I want the stress from the via to change the channel resistivity by no more than a fraction $d$. I know that the radial stress falls as $1/r^2$, but I do not see how to combine it with the longitudinal and transverse piezoresistance coefficients when the channel is at an angle to the radius. Does the shear stress in the channel's own axes matter? And if the channel has a finite length, to which point of it do I measure the distance?

\bigskip
\textbf{Answer.} Let $\phi$ be the angle between the channel and the radius drawn from the via axis to the channel. The local keep-out distance, measured from the via axis, is
\begin{equation}
r_{\rm keep}(\phi)=\max\left[a,\;a\sqrt{\frac{|(\pi_L-\pi_T)\,S\cos2\phi|}{d}}\,\right],
\label{eq:main}
\end{equation}
where $S$ is the radial stress in the silicon at the via wall. The shear stress drops out for this channel direction. For a channel of finite length, the geometric mean of the distances to its two ends takes the place of $r$. The derivation follows.

\subsection*{1. Premises and conventions}

Tension is positive. The via axis is the $z$ axis, along $[001]$, and $r,\theta$ are polar coordinates about it. I use these premises:
\begin{itemize}
\item The via is long and bonded to an unbounded silicon matrix that is free of stress far away. The resulting plane field is used at the depth of the channel.
\item Both solids are linear elastic and isotropic in their elastic response, with constant expansion coefficients $\alpha_v$ (via) and $\alpha_m$ (matrix). The piezoresistance keeps the cubic symmetry of silicon.
\item Via and matrix are free of stress at one common temperature and are then cooled by $\Delta T>0$.
\item The resistivity change is linear in stress, and the current flows along the channel.
\end{itemize}
The Lam\'e constants are $\lambda$ and $G$, and the bulk modulus is $K=\lambda+2G/3$. Subscripts $v$ and $m$ mark via and matrix.

\subsection*{2. The stress around the via}

Measure all strains relative to the free thermal strain $-\alpha_m\Delta T$ of the matrix. The far matrix then has zero strain. Because the via is long and bonded, the axial strain is the same everywhere, so it is zero too. In this description the matrix has no thermal strain, and the via has the isotropic misfit strain
\begin{equation}
e=-(\alpha_v-\alpha_m)\Delta T .
\end{equation}

By symmetry the displacement is radial, $u(r)$, with strains $\varepsilon_r=u'$ and $\varepsilon_\theta=u/r$. Hooke's law in the matrix reads
\begin{equation}
\sigma_r=(\lambda_m+2G_m)u'+\lambda_m\frac ur,\qquad
\sigma_\theta=\lambda_m u'+(\lambda_m+2G_m)\frac ur .
\end{equation}
Radial equilibrium, $\sigma_r'+(\sigma_r-\sigma_\theta)/r=0$, becomes
\begin{equation}
(\lambda_m+2G_m)\left(u''+\frac{u'}r-\frac u{r^2}\right)=0,
\qquad u=Ar+\frac Br .
\end{equation}
In the via the misfit adds the same constant to $\sigma_r$ and $\sigma_\theta$. That constant cancels in the equilibrium equation, so $u$ has the same form there.

The matrix strain must vanish far away, which removes $Ar$. The via displacement must stay finite on the axis, which removes $B/r$. Write the via solution as $u=\varepsilon r$. Continuity at $r=a$ then gives $u=\varepsilon a^2/r$ in the matrix. There $u'=-u/r$, so the terms in $\lambda_m$ cancel:
\begin{equation}
\sigma_r=-2G_m\varepsilon\frac{a^2}{r^2},\qquad
\sigma_\theta=+2G_m\varepsilon\frac{a^2}{r^2},\qquad
\sigma_z=\lambda_m\left(u'+\frac ur\right)=0 .
\end{equation}
With $S=-2G_m\varepsilon$ this is
\begin{equation}
\sigma_r=-\sigma_\theta=S\left(\frac ar\right)^2 .
\label{eq:field}
\end{equation}

It remains to find $\varepsilon$. The elastic strains in the via are $\varepsilon-e$ in both in-plane directions and $-e$ along the axis. Their sum is $2\varepsilon-3e$, so
\begin{equation}
\sigma_r^{(v)}=\lambda_v(2\varepsilon-3e)+2G_v(\varepsilon-e)
=2(\lambda_v+G_v)\varepsilon-3K_ve .
\end{equation}
The radial traction is continuous at the wall, so this equals $-2G_m\varepsilon$. Hence
\begin{equation}
\varepsilon=\frac{3K_v\,e}{2(\lambda_v+G_v+G_m)} .
\end{equation}
Insert this in $S=-2G_m\varepsilon$ and use $\lambda_v+G_v=K_v+G_v/3$:
\begin{equation}
S=\frac{3K_vG_m(\alpha_v-\alpha_m)\Delta T}{K_v+G_v/3+G_m} .
\label{eq:S}
\end{equation}
For $\alpha_v>\alpha_m$ and cooling, $S$ is positive. The via pulls the silicon inward, which gives radial tension and an equal hoop compression.

\subsection*{3. The stress in the channel's axes}

Let $\mathbf l$ be the unit vector along the channel and $\mathbf t$ the in-plane unit vector normal to it:
\begin{equation}
\mathbf l=\cos\phi\,\mathbf e_r+\sin\phi\,\mathbf e_\theta,\qquad
\mathbf t=-\sin\phi\,\mathbf e_r+\cos\phi\,\mathbf e_\theta .
\end{equation}
Projecting the stress tensor on these vectors gives
\begin{align}
\sigma_L&=\sigma_r\cos^2\phi+\sigma_\theta\sin^2\phi
=S\left(\frac ar\right)^2\cos2\phi,\label{eq:sL}\\
\sigma_T&=\sigma_r\sin^2\phi+\sigma_\theta\cos^2\phi
=-S\left(\frac ar\right)^2\cos2\phi,\label{eq:sT}\\
\sigma_{LT}&=(\sigma_\theta-\sigma_r)\sin\phi\cos\phi
=-S\left(\frac ar\right)^2\sin2\phi .
\end{align}
The shear component is largest in magnitude at $\phi=\pi/4$, where the two normal components vanish. Whether it changes the resistance has to be settled from the crystal symmetry.

\subsection*{4. Why the shear stress drops out}

Let $x,y,z$ for the moment be the cube axes, and write the resistivity tensor as $\rho_0(\delta_{ij}+\Delta_{ij})$. For silicon's cubic symmetry the linear law is
\begin{align}
\Delta_{xx}&=\pi_{11}\sigma_{xx}+\pi_{12}(\sigma_{yy}+\sigma_{zz}),\\
\Delta_{yy}&=\pi_{11}\sigma_{yy}+\pi_{12}(\sigma_{xx}+\sigma_{zz}),\\
\Delta_{xy}&=\pi_{44}\sigma_{xy}.
\end{align}
Here $\sigma_{xy}$ is the tensor component of the stress, which fixes the convention for $\pi_{44}$.

Take the channel along $[110]$, so that $\mathbf l=(1,1,0)/\sqrt2$ and $\mathbf t=(-1,1,0)/\sqrt2$. With the current density $J$ along $\mathbf l$, the field along the channel is $E_L=\rho_0(1+\Delta_{LL})J$. The relevant change is therefore
\begin{equation}
\frac{\Delta\rho}{\rho_0}=\Delta_{LL}=\mathbf l\cdot\Delta\cdot\mathbf l
=\frac{\Delta_{xx}+\Delta_{yy}}2+\Delta_{xy}.
\end{equation}
Expressed through the channel components, the stresses in the cube axes are
\begin{equation}
\sigma_{xx}=\frac{\sigma_L+\sigma_T}2-\sigma_{LT},\quad
\sigma_{yy}=\frac{\sigma_L+\sigma_T}2+\sigma_{LT},\quad
\sigma_{xy}=\frac{\sigma_L-\sigma_T}2 .
\end{equation}
The shear $\sigma_{LT}$ enters $\sigma_{xx}$ and $\sigma_{yy}$ with opposite signs and is absent from $\sigma_{xy}$. It cancels in the sum $\Delta_{xx}+\Delta_{yy}$. What remains is
\begin{equation}
\frac{\Delta\rho}{\rho_0}=\pi_L\sigma_L+\pi_T\sigma_T+\pi_{12}\sigma_{zz},
\label{eq:piezo}
\end{equation}
with
\begin{equation}
\pi_L=\frac{\pi_{11}+\pi_{12}+\pi_{44}}2,\qquad
\pi_T=\frac{\pi_{11}+\pi_{12}-\pi_{44}}2 .
\end{equation}
The last term of \eqref{eq:piezo} is zero because $\sigma_z=0$ in the matrix. The other $\langle110\rangle$ directions in the wafer plane follow by rotating the crystal through multiples of $\pi/2$ about $[001]$, which leaves the cubic law unchanged.

\subsection*{5. The keep-out distance}

Insert \eqref{eq:sL} and \eqref{eq:sT} in \eqref{eq:piezo}:
\begin{equation}
\frac{\Delta\rho}{\rho_0}=P\left(\frac ar\right)^2\cos2\phi,\qquad
P=(\pi_L-\pi_T)S=\pi_{44}S .
\label{eq:change}
\end{equation}
The number $P$ is the relative change at the via wall for a radial channel. The coefficients enter through their difference because the two normal stresses are equal and opposite.

The tolerance demands $|\Delta\rho/\rho_0|\le d$. At fixed $\phi$ the left side does not increase with $r$, so the condition is equivalent to
\begin{equation}
r\ge a\sqrt{\frac{|P\cos2\phi|}d} .
\end{equation}
The silicon begins at $r=a$, so the larger of this bound and $a$ applies. That is \eqref{eq:main}.

If the position around the via is left open, the bound must hold for every $\phi$. The largest value of $|\cos2\phi|$ is 1, so for $|P|>d$ the safe circle has radius
\begin{equation}
r_0=a\sqrt{\frac{|P|}d} .
\label{eq:r0}
\end{equation}
It is reached at $\phi=0$ and at $\phi=\pi/2$, where the resistivity changes have equal size and opposite sign.

\subsection*{6. The area that is lost}

All channels on a layout may share one direction. The angle $\phi$ then follows from the position, and the forbidden region has four lobes instead of being a disc. Let $c=a^2/r_0^2<1$. The area inside the boundary \eqref{eq:main}, via included, is
\begin{equation}
A=\frac12\int_0^{2\pi}r_{\rm keep}^2\,d\phi
=4r_0^2\int_0^{\pi/4}\max(c,\cos2\phi)\,d\phi ,
\end{equation}
since the integrand repeats eight times around the circle. The cosine is the larger term up to $\phi_c=\tfrac12\arccos c$, and $c$ is the larger one beyond it. Thus
\begin{equation}
A=4r_0^2\left[\frac{\sin2\phi_c}2+c\left(\frac\pi4-\phi_c\right)\right]
=2r_0^2\left[\sqrt{1-c^2}+c\arcsin c\right].
\label{eq:area}
\end{equation}
The safe disc has area $\pi r_0^2$ and contains this region.

\subsection*{7. To which point of the channel?}

Consider a straight, narrow channel of uniform cross-section and length $\ell$ that lies wholly in the silicon. Its resistance is the integral of the resistivity along its length, so the relative change of resistance is the mean of \eqref{eq:change} over the channel.

Now let $x$ run along the channel direction and $y$ across it, with the origin on the via axis. Write $w=x+iy=re^{i\theta}$, where $\theta$ is measured from the channel direction. Then $\cos2\phi=\cos2\theta$, and $\cos2\theta/r^2$ is the real part of $1/w^2$. The channel runs at constant $y$ from $w_1$ to $w_2=w_1+\ell$, and
\begin{equation}
\frac1\ell\int_{x_1}^{x_2}\frac{dx}{w^2}
=\frac1\ell\left(\frac1{w_1}-\frac1{w_2}\right)=\frac1{w_1w_2} .
\end{equation}
The real part gives the mean change
\begin{equation}
\left\langle\frac{\Delta\rho}{\rho_0}\right\rangle
=P\,\frac{a^2}{r_1r_2}\cos(\theta_1+\theta_2),
\label{eq:mean}
\end{equation}
where $r_1,\theta_1$ and $r_2,\theta_2$ belong to the two ends. This has the form of the local law, with $r^2$ replaced by $r_1r_2$ and $2\phi$ by $\theta_1+\theta_2$. A tolerance on the total resistance therefore requires
\begin{equation}
\sqrt{r_1r_2}\ge a\sqrt{\frac{|P\cos(\theta_1+\theta_2)|}d} .
\end{equation}
For a radial channel $\theta_1=\theta_2=0$ and $r_2=r_1+\ell$. The limit $r_1(r_1+\ell)=r_0^2$ puts the near end at
\begin{equation}
r_1=\sqrt{r_0^2+\frac{\ell^2}4}-\frac\ell2 .
\label{eq:near}
\end{equation}
This is smaller than $r_0$, so the part of the channel inside $r_0$ exceeds the local tolerance while the mean meets it. If every point must meet the tolerance, use \eqref{eq:main} at every point.

\subsection*{8. Numbers for a copper via in silicon}

For the isotropic moduli I take the Voigt averages $K=(C_{11}+2C_{12})/3$ and $G=(C_{11}-C_{12}+3C_{44})/5$. The compiled elastic constants (Blaschke for Cu, Oses 2018 for Si) give $K_v=137$ GPa, $G_v=54.8$ GPa and $G_m=68.0$ GPa. The compiled expansion coefficients (Kaye and Laby Online) are 16.5 ppm/K for Cu and 2.6 ppm/K for Si.

The model's assumed parameters are a cooling of 100 K from the stress-free state and the piezoresistance coefficients $\pi_L=0.7$ GPa$^{-1}$ and $\pi_T=-0.7$ GPa$^{-1}$. The via radius is 2.5 µm and the tolerance is $d=2$\,\%.

Equation \eqref{eq:S} gives $S=174$ MPa, and \eqref{eq:change} gives $P=24.4$\,\%. The keep-out distances from the via axis are then:
\begin{itemize}
\item For a channel along the radius or perpendicular to it, $r_{\rm keep}=r_0=8.73$ µm, which is 6.23 µm from the via wall.
\item For $\phi=\pi/6$, $r_{\rm keep}=6.17$ µm.
\item For $\phi=\pi/4$, the change is zero in this linear model, and the bound is the via wall itself.
\end{itemize}
With one common channel direction, \eqref{eq:area} gives a forbidden area of 153 µm$^2$, via included, against 239 µm$^2$ for the safe disc. If the tolerance applies to the total resistance of a radial channel 1 µm long, \eqref{eq:near} lets its near end come to 8.24 µm from the via axis.

For this model, a circle of radius 8.73 µm about the via axis thus keeps the local resistivity change of every $\langle110\rangle$ channel outside it within 2\,\%.